Linear-response U: extracting both responses and controlling their numerical errors

**One bond, two electrons**

Electronic-structure programs that compute a Hubbard U by linear response ask for a small potential shift α on a localized orbital and report its occupation n. Two slopes are needed. The bare response χ0 is read after the first diagonalization, the screened response χ at self-consistency. A two-site bond shows why.

Let a localized orbital at energy x be coupled by a hopping −t to a partner orbital at energy zero. The lower eigenstate of this two-by-two Hamiltonian has weight ½[1 − x/√(x²+b²)] on the localized orbital, with b = 2t. Two electrons of opposite spin fill it, so

n = f(x) = 1 − x/√(x²+b²),  f′(x) = −b²/(x²+b²)^{3/2}.

Suppose that the Hartree-exchange-correlation potential on the localized orbital changes by Kδn when its occupation changes by δn, and that x = 0 before the shift. If this potential is frozen, only α moves the level, and

χ0 = f′(0) = −1/b.

If the potential follows the charge, the level moves by α + Kδn:

δn = χ0(α + Kδn), so (1 − χ0K)δn = χ0α and χ = χ0/(1 − χ0K).

Taking the reciprocal gives 1/χ = 1/χ0 − K, hence

U = 1/χ0 − 1/χ = K.

Both slopes are negative, because raising a level empties it. For K > 0 the screened slope is the smaller in magnitude.

U is also a difference of energy curvatures. Minimizing E(n) + αn gives dE/dn = −α, so d²E/dn² = −1/χ. With the potential frozen the same argument gives −1/χ0, the curvature due to hybridization alone. Subtracting it leaves −1/χ + 1/χ0 = U.

**Several sites, and what U then contains**

Assume a closed-shell system with a gap, fixed integer orbital filling and real orbitals. A shift α_J multiplies the projector on a normalized localized orbital J. Occupations n_I include both spins, and

χ0_IJ = ∂n_I/∂α_J with frozen potential,  χ_IJ = ∂n_I/∂α_J at self-consistency.

To first order, occupied orbital i acquires an amplitude −α_J c_Ja c_Ji/(e_a−e_i) of empty orbital a, where c_Ji is the coefficient of orbital i on site J. The density contains this amplitude twice, once from each factor of the orbital, and there are two spins:

χ0_IJ = −4 Σ_{ia} c_Ii c_Ia c_Ja c_Ji/(e_a−e_i).

If the potential depends only on the recorded occupations, the self-consistency argument holds with matrices:

εδn = χ0α, ε = 1 − χ0K, χ = ε⁻¹χ0, χ⁻¹ = χ0⁻¹ε = χ0⁻¹ − K.

Thus U = χ0⁻¹ − χ⁻¹ = K, where K_IJ = ∂v_I/∂n_J. The matrix must be inverted before its diagonal element is taken.

The condition on the potential matters. Let an unrecorded partner in the two-site bond have the potential change Wδn_l. Charge conservation gives δn_l = −δn, so the level difference changes by α + Kδn − Wδn_l = α + (K+W)δn. The procedure then returns K + W, not K.

For many unrecorded sites l, let their potentials change by Wδn_l, with no interaction between recorded and unrecorded occupations, and write w = α + Kδn for the shift on the recorded sites d. Then

δn_l = χ0_ld w + χ0_ll Wδn_l, so δn_l = (1 − χ0_ll W)⁻¹χ0_ld w.

Inserting this in δn = χ0_dd w + χ0_dl Wδn_l gives δn = χ̃0 w, with

χ̃0 = χ0_dd + χ0_dl W(1 − χ0_ll W)⁻¹χ0_ld.

Hence χ⁻¹ = χ̃0⁻¹ − K, and the procedure yields U = K + χ0_dd⁻¹ − χ̃0⁻¹. The result depends on which occupations are recorded.

Recording every orbital of a complete orthonormal basis is no remedy. A uniform shift changes no occupation at fixed electron number, so each row of χ0 sums to zero and χ0 has no inverse.

**A model in which the answer is known**

The numbers below come from a ring of 16 sites with 16 electrons and round model parameters. Strong and weak hoppings of 0.15 and 0.07 Ry alternate. Sites 0 and 2, each strongly bonded to a different partner, are recorded. Their levels are −0.25 and −0.20 Ry, and their potentials are

v_I = 0.4n_I − 0.2n_I^{1/3} + 0.05n_J (in Ry, J the other recorded site).

The remaining levels are zero, without interaction unless W is mentioned. Differentiation gives K_II = 0.4 − (0.2/3)n_I^{−2/3} and K_IJ = 0.05 Ry.

The converged occupations are 1.005 and 0.921, and the gap is 0.160 Ry. The first site resembles the isolated bond with b = 0.30 Ry, for which χ0 = −1/0.30 = −3.33 Ry⁻¹. The ring gives −3.333 Ry⁻¹ for χ0_11 and −1.585 Ry⁻¹ for χ_11. Index 1 means site 0 and index 2 means site 2.

Full matrix inversion gives U_11 = 0.3336 Ry (4.54 eV), U_22 = 0.3296 Ry (4.48 eV) and U_12 = 0.0500 Ry. These agree with the analytic K to the printed digits. Using diagonal elements alone would give −1/3.333 + 1/1.585 = 0.331 Ry for the first site.

With the potential W(n_l − 1) and W = 0.20 Ry on the other sites, U_11 becomes 0.475 Ry while K_11 stays at 0.334 Ry. The unrecorded charge raises U here, as in the isolated bond, where the sum K + W would be 0.534 Ry.

**Reading χ0 at the right moment**

The order of operations for χ0 is: converge at α = 0, save the density, add α, build the potential from the saved density, diagonalize, and read the occupations of the new orbitals. Mixing comes afterwards.

If the occupations are read from the density after linear mixing with parameter β, that density is n0 + β(n_out − n0), and its slope is βχ0. In the example β = 0.3 turns −3.333 into −1.000 Ry⁻¹, and U_11 becomes −0.367 Ry. A negative U found this way says nothing about the interaction.

Later outputs are not χ0 either. Let x_k be the deviation of input k from n0, with k = 0 for the first diagonalization. To first order in α,

y_k = χ0(α + Kx_k) = χ0α + (1−ε)x_k,
x_{k+1} = x_k + β(y_k − x_k) = x_k + β(χ0α − εx_k).

The fixed point is x* = ε⁻¹χ0α = χα. Subtracting it gives x_{k+1} − x* = (1−βε)(x_k − x*). Since x_0 = 0,

x_k = [1 − (1−βε)^k]χα.

Insert this in y_k. The converged part is χ0α + (1−ε)χα = χα, because εχ = χ0. The remainder is −(1−ε)(1−βε)^kχα. The two factors commute, and (1−ε)χ = χ − χ0. The slope of output k is therefore

χ_k = χ + (1−βε)^k(χ0 − χ).

It starts at χ0 and tends to χ if every eigenvalue of 1−βε has magnitude below one. With β = 0.3, U_11 calculated from outputs k = 1, 2, 4 and 8 is 0.154, 0.255, 0.321 and 0.333 Ry.

This law is specific to linear mixing. A scheme that combines several earlier densities follows another path, but its stored history cannot alter the first output if it acts only after that diagonalization. If it replaces the saved density beforehand, the output is no longer the bare response. At full convergence to the same solution, the mixing scheme drops out of χ.

**Starting densities that carry a memory**

Suppose a scan runs through equally spaced shifts with step h, each calculation starting from the density converged at the preceding shift. The starting deviation is χ(α−h), so the first output deviates from n0 by

χ0α + χ0Kχ(α−h).

Its slope with respect to α is χ0 + χ0Kχ. Since χ = χ0(1 + Kχ), this equals χ, and the apparent U is zero at leading order. The example gives a supposed χ0_11 of −1.5846 Ry⁻¹ and U_11 = −0.00001 Ry. The points lie on a perfectly good line with the wrong slope. Every χ0 calculation must restart from the same α = 0 density. Chaining is harmless for χ if each point is fully converged.

An incompletely converged α = 0 density has a different effect. Let it be n0 + d. The first output is n0 + χ0α + χ0Kd. If the stored density itself is the reference for a one-sided difference, the slope becomes

χ0 + (χ0K − 1)d/α = χ0 − εd/α.

For d = (1.0, −0.5)×10⁻⁴ electrons and α = 0.001 Ry on the first site, the printed ε gives

(2.116×1.0 − 0.197×0.5)×10⁻⁴/0.001 = 0.202 Ry⁻¹.

The slope accordingly moves from −3.333 to −3.535 Ry⁻¹. A central difference,

D(α) = [n(α) − n(−α)]/(2α),

with both runs started from n0 + d, cancels the term in d/α. It gives −3.333 Ry⁻¹ again. What remains is the change of χ0 itself with the starting density.

**When the self-consistent run may stop**

Let the last input be n* + x, where n* is the converged density at this α. The output is n* + (1−ε)x, so the residual is R = n_out − n_in = −εx. Thus x = −ε⁻¹R and

n_out − n* = −(1−ε)ε⁻¹R = (1 − ε⁻¹)R.

The slope error is this quantity divided by α, for a one-sided difference or for a central one with opposite errors at ±α. A residual that looks small on the scale of one electron may be large on the scale of the response.

In the example with α = 0.001 Ry, stopping at k = 3 leaves a residual of −1.73×10⁻⁴ electrons on the first site. The occupation error is −8.7×10⁻⁵, so the slope is wrong by −0.087 Ry⁻¹. The diagonal estimate δU = δχ/χ² gives −0.087/1.585² = −0.035 Ry, about a tenth of U.

There is also a complete failure. The first residual is χ0α. If the stopping threshold exceeds it, the run ends after one diagonalization, χ is replaced by χ0, and U is reported as zero. The threshold must be small compared with |χ0|α, not merely small compared with one electron.

**How large α should be**

Expand n(α) about zero. A one-sided difference has the error n″α/2 + n‴α²/6 through second order. In a central difference the even derivatives cancel, leaving n‴α²/6 at leading order.

Differentiating U = χ0⁻¹ − χ⁻¹ gives the consequence for U:

δU = −χ0⁻¹(δχ0)χ0⁻¹ + χ⁻¹(δχ)χ⁻¹.

For the isolated bond, f″ = 3b²x/(x²+b²)^{5/2}, so f‴(0) = 3/b³ = 111 Ry⁻³. The ring gives 111.0 Ry⁻³ for the bare response of its first site, but 5.1 Ry⁻³ for the screened one. The bond explains most of this reduction. For constant K, let g(α) = α + Kδn be the total shift. Then g′ = 1 + Kχ = 1/ε, and since f″(0) = 0, the third derivative of n = f(g) obeys

n‴ = f‴/ε³ + f′Kn‴, so n‴ = f‴/ε⁴.

With the printed ε_11 = 2.116 this estimate is 5.5 Ry⁻³. It neglects the curvature of the potential and the rest of the ring.

At α = 0.01 Ry the bare error contributes −1.66×10⁻⁴ Ry to U_11 and the screened error +0.34×10⁻⁴ Ry. Their sum, −1.32×10⁻⁴ Ry, agrees with the measured error. At 0.05 Ry the error is −3.3×10⁻³ Ry, or 1% of U.

A smaller shift is not always better. If each occupation is uncertain by at most η, the central difference is uncertain by at most 2η/(2α) = η/α. The combined leading-order bound is

B(α) = |n‴|α²/6 + η/α.

Setting B′ = |n‴|α/3 − η/α² to zero gives

α_best = (3η/|n‴|)^{1/3}.

Occupations printed to five decimals have η = 5×10⁻⁶. The best shifts for the first site are then 0.005 Ry for the bare slope and 0.014 Ry for the screened slope. Near the bare optimum the largest slope error found was 1.4×10⁻³ Ry⁻¹. It was 5.3×10⁻³ near one tenth of that shift and 1.9×10⁻² near five times that shift.

The two slopes need not use the same α. Noise deserves more care in χ: equal slope errors enter U with weights 1/χ² and 1/χ0², here 0.40 and 0.09 Ry² in the diagonal estimate.

The third derivative can be estimated without a long scan. At leading order D(2α) − D(α) = n‴(4−1)α²/6, so

n‴ ≈ 2[D(2α) − D(α)]/α².

The difference must exceed the noise to be useful. A straight-looking plot is not enough, as the chained scan shows.

**The diagonalization threshold**

Suppose an iterative eigensolver starts from stored orbitals. For χ0 these are the unperturbed ones, which creates a bias towards no response.

Let Π project on the unperturbed occupied orbitals ψ_i, and let φ be the shifted orbital. Since Π commutes with the unperturbed Hamiltonian, the part of the perturbed Hamiltonian that leads out of the occupied space is α(1−Π)|φ⟩⟨φ|ψ_i⟩. The squared norm of the residual block is

α²‖(1−Π)φ‖² Σ_i|⟨φ|ψ_i⟩|² = α²(1−q)q, with q = n/2.

A solver that accepts a block residual norm τ therefore does no work if τ ≥ α√(q(1−q)). For the first site this limit is 0.50α. At τ = α the solver took no step and returned zero response.

In the linear regime, residuals and orbital changes both scale with α, so the error depends on τ/α. Reducing α at fixed τ raises τ/α, and with it the error bound derived below. With α = 0.005 Ry, τ/α = 0.1 gives χ0_11 = −3.240 Ry⁻¹ and U_11 = 0.325 Ry. For τ/α = 0.01, U_11 is 0.3333 Ry.

The sign of the first error can be derived. Let c_ai be the admixture of empty orbital a in occupied orbital i, and P_ai = ⟨a|φ⟩⟨φ|i⟩. The second-order band energy for two spins is

J = 2Σ(e_a−e_i)c_ai² + 4αΣP_ai c_ai,  with δn = 4ΣP_ai c_ai.

One subspace step minimizes J over a linear subset of the c_ai. At that minimum, rescaling all c_ai together cannot lower J, so Σ(e_a−e_i)c_ai² = −αΣP_ai c_ai. Therefore

J = 2αΣP_ai c_ai = αδn/2.

The full minimum is J = χ0α²/2. A restricted minimum cannot lie below it, so the one-step |χ0| cannot exceed the true one. Too small a |χ0| makes 1/χ0 more negative and lowers U in the one-site case.

This argument does not make the error fall steadily with the threshold. Tightening τ/α from 10⁻³ to 10⁻⁴ changes χ0_11 from −3.3324 to −3.3323 Ry⁻¹, slightly away from the fully diagonalized value at this α, χ0 + n‴α²/6 = −3.33306 + 110.97×0.005²/6 = −3.3326. The output does not establish the cause.

A general bound covers such cases. For approximate orbitals x_i with energies θ_i and residuals r_i, projection on an exact empty state u_a gives ⟨u_a|r_i⟩ = (e_a−θ_i)⟨u_a|x_i⟩. If every e_a−θ_i is at least δ > 0, the weight of the x_i in the empty space has norm at most ‖R‖/δ, where ‖R‖² = Σ_i‖r_i‖². This norm bounds the sine of the largest angle between the approximate and exact occupied spaces. The difference of their projectors has no eigenvalue larger in magnitude than that sine, so with two spins

|δn| ≤ 2‖R‖/δ.

The central slope is then wrong by at most 2τ/(αδ). A small gap calls for a tighter threshold.

If the program tests eigenvalues instead of residuals, the scale is α². The band energy gained by relaxing the orbitals at α = 0.001 Ry is −3.333×10⁻⁶/2 = −1.67×10⁻⁶ Ry, as found numerically. An energy threshold comparable with this cannot resolve the response. Halving α requires an energy threshold four times smaller, but a residual threshold only two times smaller.

**Checks before accepting a value**

Repeat the first diagonalization with τ reduced tenfold at fixed α, and the self-consistent run with its residual threshold reduced tenfold. Then compare α with 2α, restarting each χ0 run from the same density. These comparisons separate solver error, incomplete screening and curvature.

They do not test the choice of localized orbitals or the set of recorded sites. Nor do they cover metals: when levels cross or fractional fillings change with α, the fixed-filling expressions and the gap bound no longer apply as written. The numerical output below lists the values for the ring.

What the check program prints

The listing of the program is left out; the values it computed are these.

```
ring: 16 sites, 16 electrons; recorded sites 0, 2
hoppings strong, weak: 0.15, 0.07 Ry
recorded-site levels: -0.25, -0.2 Ry
linear, cube-root, intersite terms: 0.4, 0.2, 0.05 Ry
mixing beta: 0.3; gap: 0.15968 Ry
occupations: 1.005207, 0.920620 electrons
matrices are listed as 11 12 21 22
chi0: -3.33306 -0.09260 -0.09260 -3.30266 1/Ry
chi: -1.58456 0.10416 0.10416 -1.58768 1/Ry
eps: 2.11642 0.19717 0.19602 2.09304 (no unit)
U from response: 0.33356 0.05000 0.05000 0.32955 Ry
K analytic: 0.33356 0.05000 0.05000 0.32955 Ry
U11 = 4.5384 eV, U22 = 4.4838 eV
unrecorded-site W = 0.2 Ry: U11 = 0.47497 Ry, K11 = 0.33357 Ry
stop at output k=0: chi11 = -3.33306 1/Ry, U11 = 0.00000 Ry
stop at output k=1: chi11 = -2.21126 1/Ry, U11 = 0.15363 Ry
stop at output k=2: chi11 = -1.81510 1/Ry, U11 = 0.25455 Ry
stop at output k=4: chi11 = -1.61818 1/Ry, U11 = 0.32118 Ry
stop at output k=8: chi11 = -1.58546 1/Ry, U11 = 0.33324 Ry
chi0 read after mixing: -0.99992 1/Ry, U11 = -0.36704 Ry
early stop k=3, alpha=0.001 Ry: residual -1.728e-04, left -8.702e-05, law -8.703e-05
chained scan: 'chi0'11 = -1.58455 1/Ry, U11 = -0.00001 Ry
start error: 1.0e-04, -5.0e-05 electrons; alpha 0.001 Ry
chi0_11 one-sided good, bad; central bad: -3.3331, -3.5349; -3.3330 1/Ry
third derivatives 11 bare, screened: 110.97, 5.12 1/Ry^3
central alpha=0.005 Ry: U11 = 0.333531, error -3.31e-05 Ry
central alpha=0.01 Ry: U11 = 0.333431, error -1.32e-04 Ry
central alpha=0.02 Ry: U11 = 0.333035, error -5.29e-04 Ry
central alpha=0.05 Ry: U11 = 0.330284, error -3.28e-03 Ry
U11 error parts at 0.01 Ry: bare -1.66e-04, screened 3.42e-05 Ry
5 decimals, bare: best alpha = 0.00513 Ry
  worst slope error near 0.1, 1, 5 times best: 5.30e-03, 1.40e-03, 1.90e-02 1/Ry
5 decimals, screened: best alpha = 0.01431 Ry
  worst slope error near 0.1, 1, 5 times best: 2.44e-03, 4.38e-04, 6.87e-03 1/Ry
zero-response limit tau/alpha, site 0: 0.49999
eigensolver runs: alpha = 0.005 Ry; tau/alpha=1 gives 0 steps, |chi0_11| = 0.0 1/Ry
tau/alpha=0.1: steps 1, chi0_11 -3.23983 1/Ry, U11 0.32517 Ry
tau/alpha=0.01: steps 3, chi0_11 -3.32909 1/Ry, U11 0.33325 Ry
tau/alpha=0.001: steps 5, chi0_11 -3.33243 1/Ry, U11 0.33352 Ry
tau/alpha=0.0001: steps 6, chi0_11 -3.33230 1/Ry, U11 0.33350 Ry
one subspace step: chi0_11 = -3.24024 1/Ry
band-energy gain at alpha=0.001 Ry: -1.6665e-06 Ry
every check passed
```
